# Kinetic inductance, quantum capacitance and the charge mode of a ballistic wire: verification in Python

```python
# Result under test, for a ballistic wire with M equal channels:
#   L_K * C_Q = 1/v_F^2   and   v = v_F*sqrt(1 + C_Q/C_E)
# C_Q: quantum capacitance, L_K: kinetic inductance, C_E: electrostatic
# capacitance (all per length), v_F: Fermi speed, v: charge-mode speed.
# M counts spin times valley; each channel has a left and a right Fermi point.
# The example is a silicon nanowire; lengths in nm and energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.linalg import eigh, solve_banded
from scipy.optimize import brentq
from scipy.special import expit, i0, i1, k0, k1, j0, jn_zeros

pi = np.pi
nodes, weights = np.polynomial.legendre.leggauss(200)


def response(energy, k_f, q, omega, channels):
    """Density response of free electrons, summed over the filled states."""
    k = k_f * nodes
    term = (1 / (omega + energy(k) - energy(k + q))
            - 1 / (omega + energy(k - q) - energy(k)))
    return channels * k_f * np.sum(weights * term) / (2 * pi)


def collective_energy(energy, k_f, q, channels, interaction):
    """Zero of 1 - V*chi above the particle-hole continuum."""
    low = 1.002 * (energy(k_f + q) - energy(k_f))
    return brentq(lambda w: 1 - interaction
                  * response(energy, k_f, q, w, channels),
                  low, 30 * low, xtol=1e-14)


# ---- Tests on a nonparabolic band, in units with e = hbar = 1 ----
def band(k):
    return 2 * (1 - np.cos(k)) + 0.3 * (1 - np.cos(2 * k))


k_points = np.linspace(-pi, pi, 4000001)[:-1]
band_values = band(k_points)


def counted_capacitance(k_f, channels):
    mu, step = band(k_f), 0.02
    extra = (np.count_nonzero(band_values < mu + step)
             - np.count_nonzero(band_values < mu - step))
    return channels * extra / len(k_points) / (2 * step)


def shifted_sea_inductance(k_f, channels):
    shift = 1e-3
    k = k_f * nodes
    cost = channels * k_f / (2 * pi) * np.sum(
        weights * (band(k + shift) - band(k)))
    dk = 1e-4
    speed = (band(k + shift + dk) - band(k + shift - dk)) / (2 * dk)
    current = channels * k_f / (2 * pi) * np.sum(weights * speed)
    return 2 * cost / current**2


def slope(k_f):
    return (band(k_f + 1e-5) - band(k_f - 1e-5)) / 2e-5


test_m = 2
cq1, cq2 = [counted_capacitance(k, test_m) for k in (0.8, 0.5)]
lk1, lk2 = [shifted_sea_inductance(k, test_m) for k in (0.8, 0.5)]
s1, s2 = slope(0.8), slope(0.5)
assert abs(cq1 * pi * s1 / test_m - 1) < 2e-3   # finite k grid
assert abs(lk1 * test_m * s1 / pi - 1) < 1e-4
product_test = lk1 * cq1 * s1**2
assert abs(product_test - 1) < 2e-3
# Two subbands with unequal speeds, driven by one common field
two_band = (cq1 + cq2) / (1 / lk1 + 1 / lk2)
assert abs(two_band * s1 * s2 - 1) < 3e-3
assert abs(two_band * s1**2 - 1) > 0.1
mode_errors = []
for v_test in (0.5, 5.0):
    found = collective_energy(band, 0.8, 0.01, test_m, v_test) / 0.01
    # interaction V = 1/C_E in these units
    predicted = s1 * np.sqrt(1 + test_m * v_test / (pi * s1))
    mode_errors.append(abs(found / predicted - 1))
assert max(mode_errors) < 2e-4

# ---- Silicon nanowire: rough typical parameters ----
radius, oxide = 2.0, 1.5             # nm
gate_radius = radius + oxide
density = 1.0                        # electrons per nm
mass_t, mass_l = 0.19, 0.92          # in electron masses
M = 8                                # four valleys times two spins
eps_ox, eps_si = 3.9, 11.7
temperature = 4.0                    # K
wavelength = 100.0                   # nm
mobility = 1000.0                    # cm2/Vs, optimistic rough value
e, hbar = const.e, const.hbar
kin0 = hbar**2 / (2 * const.m_e) / e * 1e18    # eV nm2
kin = kin0 / mass_t
k_f = pi * density / M
fermi = kin * k_f**2
slope_f = 2 * kin * k_f                        # hbar*v_F in eV nm
to_speed = e * 1e-9 / hbar                     # eV nm to m/s
v_f = slope_f * to_speed
C_Q = M * e**2 / (pi * hbar * v_f)
L_K = pi * hbar / (M * e**2 * v_f)
C_E = 2 * pi * eps_ox * const.epsilon_0 / np.log(gate_radius / radius)
C_total = 1 / (1 / C_Q + 1 / C_E)
v_mode = v_f * np.sqrt(1 + C_Q / C_E)
assert abs(v_mode * np.sqrt(L_K * C_total) - 1) < 1e-10


def parabola(k):
    return kin * k**2


V0 = e / C_E * 1e9                             # eV nm
small_q = 1e-3
v_small = (collective_energy(parabola, k_f, small_q, M, V0)
           / small_q * to_speed)
assert abs(v_small / v_mode - 1) < 1e-4


# ---- Interaction at finite wave number, charge on the wire surface ----
def gate_interaction(q):
    x, y = q * radius, q * gate_radius
    value = k0(x) * i0(y) - i0(x) * k0(y)
    deriv = k1(x) * i0(y) + i1(x) * k0(y)
    cap = 2 * pi * const.epsilon_0 * x * (
        eps_si * i1(x) / i0(x) + eps_ox * deriv / value)
    return e / cap * 1e9


def poisson_interaction(q):
    """Finite-volume radial Poisson equation with a grounded gate."""
    n = 3500
    h = gate_radius / n
    inner = int(round(radius / h))
    r = h * np.arange(n)
    face_eps = np.where(np.arange(n) < inner, eps_si, eps_ox)
    flux = face_eps * (r + h / 2) / h
    left_eps = np.r_[eps_si, face_eps[:-1]]
    volume = r * h * (left_eps + face_eps) / 2
    volume[0] = eps_si * h**2 / 8
    bands = np.zeros((3, n))
    bands[1] = flux + np.r_[0, flux[:-1]] + q**2 * volume
    bands[0, 1:] = -flux[:-1]
    bands[2, :-1] = -flux[:-1]
    source = np.zeros(n)
    source[inner] = 1 / (2 * pi)
    potential = solve_banded((1, 1), bands, source)[inner]
    return potential * e / const.epsilon_0 * 1e9


q_wave = 2 * pi / wavelength
V_wave, V_back = gate_interaction(q_wave), gate_interaction(2 * k_f)
assert abs(poisson_interaction(0.0) / V0 - 1) < 1e-3
assert abs(poisson_interaction(q_wave) / V_wave - 1) < 1e-3
assert abs(poisson_interaction(2 * k_f) / V_back - 1) < 1e-3
v_finite = (collective_energy(parabola, k_f, q_wave, M, V_wave)
            / q_wave * to_speed)


def speed_from(interaction, hbar_v=slope_f):
    return to_speed * np.sqrt(hbar_v**2 + hbar_v * M * interaction / pi)


# ---- Exchange: second density derivative of the exchange energy ----
gx, gw = np.polynomial.legendre.leggauss(40)


def exchange_energy(kf):
    separation = kf * np.abs(gx[:, None] - gx[None, :]) + 1e-6
    return -kf**2 / (8 * pi**2) * (gw @ gate_interaction(separation) @ gw)


dk = 0.005
curvature = pi**2 * (exchange_energy(k_f + dk) - 2 * exchange_energy(k_f)
                     + exchange_energy(k_f - dk)) / dk**2
assert abs(curvature / (-V_back) - 1) < 2e-3
v_exchange = speed_from(V0 - V_back / M)

# ---- Charge spread inside the wire (round lowest-mode profile) ----
r = np.linspace(0, radius, 20001)
profile = j0(jn_zeros(0, 1)[0] * r / radius)**2 * r
enclosed = cumulative_trapezoid(profile, r, initial=0)
enclosed /= enclosed[-1]
integrand = np.zeros_like(r)
integrand[1:] = enclosed[1:]**2 / r[1:]
V_inside = (e / (2 * pi * eps_si * const.epsilon_0)
            * trapezoid(integrand, r) * 1e9)
v_inside = speed_from(V0 + V_inside)


# ---- Subbands of a hard-wall disc with anisotropic mass ----
def disc_levels(inv_my, inv_mz, degree=10):
    rr, rw = np.polynomial.legendre.leggauss(30)
    rr, rw = (rr + 1) / 2, rw / 2
    angle = 2 * pi * np.arange(48) / 48
    y = np.outer(rr, np.cos(angle)).ravel()
    z = np.outer(rr, np.sin(angle)).ravel()
    w = np.repeat(rw * rr * 2 * pi / 48, 48)
    wall = 1 - y**2 - z**2
    f, fy, fz = [], [], []
    for i in range(degree + 1):
        for j in range(degree + 1 - i):
            p = y**i * z**j
            py = i * y**max(i - 1, 0) * z**j
            pz = j * y**i * z**max(j - 1, 0)
            f.append(wall * p)
            fy.append(wall * py - 2 * y * p)
            fz.append(wall * pz - 2 * z * p)
    f, fy, fz = np.array(f), np.array(fy), np.array(fz)
    kinetic = inv_my * (fy * w) @ fy.T + inv_mz * (fz * w) @ fz.T
    return eigh(kinetic, (f * w) @ f.T, eigvals_only=True)[:3]


round_levels = disc_levels(1, 1)
assert abs(round_levels[0] / jn_zeros(0, 1)[0]**2 - 1) < 1e-5
assert abs(round_levels[1] / jn_zeros(1, 1)[0]**2 - 1) < 1e-5
scale = kin0 / radius**2
low_valley = scale * disc_levels(1 / mass_l, 1 / mass_t)
high_valley = scale * disc_levels(1 / mass_t, 1 / mass_t)
gap_same = low_valley[1] - low_valley[0]
gap_other = high_valley[0] - low_valley[0]
assert fermi < min(gap_same, gap_other)        # one subband filled

# Nonparabolic mass, E*(1 + alpha*E) = parabolic energy
alpha = 0.5                                    # 1/eV, rough
mass_factor = np.sqrt(1 + 4 * alpha * (low_valley[0] + fermi))
v_nonpar = speed_from(V0, slope_f / mass_factor)


# ---- Temperature, at fixed density in the lowest subband ----
def thermal_product(temp):
    kt = const.k * temp / e
    k = np.linspace(0, 3, 200001)

    def filling(mu):
        return expit((mu - parabola(k)) / kt)

    mu = brentq(lambda m: M / pi * trapezoid(filling(m), k) - density,
                -0.4, 0.4)
    f = filling(mu)
    edge = f * (1 - f) / kt
    states = M / pi * trapezoid(edge, k)
    weight = M / pi * trapezoid((2 * kin * k)**2 * edge, k)
    assert abs(weight / (2 * kin * density) - 1) < 1e-5
    return slope_f**2 * states / weight


product_cold = thermal_product(temperature)
product_room = thermal_product(300.0)
assert abs(product_cold - 1) < 1e-3

# ---- Scattering, magnetic inductance, oxide ----
omega = v_mode * q_wave * 1e9
tau = mass_t * const.m_e * mobility * 1e-4 / e
L_M = const.mu_0 / (2 * pi) * quad(lambda s: 1 / s, radius, gate_radius)[0]
photon = hbar * omega / e
eps_high, phonon = 2.1, 0.057                  # rough oxide values, eV
eps_wave = eps_high + (eps_ox - eps_high) / (1 - (photon / phonon)**2)
v_oxide = speed_from(V0 * eps_ox / eps_wave)
field = density * 1e9 * e / (2 * pi * eps_ox * const.epsilon_0
                             * radius * 1e-9)
drop = density * 1e9 * e / C_E
barrier, mass_ox = 3.1, 0.4                    # eV and m_e, rough


def decay(s):
    height = (barrier - low_valley[0]
              - drop * np.log(s / radius) / np.log(gate_radius / radius))
    return np.sqrt(height * mass_ox / kin0)


tunnel = np.exp(-2 * quad(decay, radius, gate_radius)[0])
leak_rate = tunnel * low_valley[0] * e / (pi * hbar)

print(f"test band: L_K*C_Q*v_F^2 = {product_test:.4f}")
print(f"test two subbands: L_K*C_Q*v1*v2 = {two_band*s1*s2:.4f}")
print(f"test two subbands: L_K*C_Q*v1^2 = {two_band*s1**2:.4f}")
print(f"test mode: largest relative error = {max(mode_errors):.1e}")
print(f"wire radius = {radius:.1f} nm, oxide = {oxide:.1f} nm")
print(f"density = {density:.1f} per nm, channels M = {M}")
print(f"masses: transverse {mass_t}, longitudinal {mass_l} m_e")
print(f"permittivities: oxide {eps_ox}, silicon {eps_si}")
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy kT = {const.k*temperature/e*1e3:.3f} meV")
print(f"k_F = {k_f:.4f} 1/nm")
print(f"Fermi energy = {fermi*1e3:.2f} meV")
print(f"v_F = {v_f:.4e} m/s")
print(f"C_Q = {C_Q*1e9:.4f} fF/um")
print(f"L_K = {L_K*1e3:.4f} nH/um")
print(f"L_K*C_Q = {L_K*C_Q:.4e} s2/m2")
print(f"C_E = {C_E*1e9:.4f} fF/um")
print(f"series capacitance = {C_total*1e9:.4f} fF/um")
print(f"C_Q/C_E = {C_Q/C_E:.3f}")
print(f"v/v_F = {v_mode/v_f:.3f}")
print(f"charge-mode speed v = {v_mode:.4e} m/s")
print(f"v from response at small q = {v_small:.4e} m/s")
print(f"wavelength = {wavelength:.0f} nm, q = {q_wave:.4f} 1/nm")
print(f"frequency = {omega/(2*pi)*1e-12:.2f} THz")
print(f"quantum hbar*omega = {photon*1e3:.1f} meV")
print(f"v at this wavelength = {v_finite:.3e} m/s")
print(f"v with exchange = {v_exchange:.3e} m/s")
print(f"V(2k_F)/V(0) = {V_back/V0:.3f}")
print(f"v with charge inside wire = {v_inside:.3e} m/s")
print(f"confinement energy = {low_valley[0]*1e3:.0f} meV")
print(f"gap to next subband, same valleys = {gap_same*1e3:.0f} meV")
print(f"gap to other valleys = {gap_other*1e3:.0f} meV")
print(f"nonparabolicity alpha = {alpha:.1f} 1/eV")
print(f"nonparabolic mass factor = {mass_factor:.3f}")
print(f"v with nonparabolic mass = {v_nonpar:.3e} m/s")
print(f"L_K*C_Q*v_F^2 at 4 K = {product_cold:.5f}")
print(f"L_K*C_Q*v_F^2 at 300 K, one subband = {product_room:.3f}")
print(f"mobility = {mobility:.0f} cm2/Vs, tau = {tau*1e15:.0f} fs")
print(f"omega*tau = {omega*tau:.2f}")
print(f"mean free path v_F*tau = {v_f*tau*1e9:.1f} nm")
print(f"magnetic/kinetic inductance = {L_M/L_K:.1e}")
print(f"oxide model: eps_high {eps_high}, phonon {phonon*1e3:.0f} meV")
print(f"oxide permittivity at this frequency = {eps_wave:.2f}")
print(f"v with oxide dispersion = {v_oxide:.3e} m/s")
print(f"oxide field at wire = {field*1e-8:.2f} MV/cm")
print(f"oxide voltage drop = {drop:.3f} V")
print(f"oxide barrier = {barrier} eV, tunnel mass = {mass_ox} m_e")
print(f"tunnelling probability per attempt = {tunnel:.1e}")
print(f"gate leak rate / omega = {leak_rate/omega:.1e}")
print("checks complete")
```

Running it gives:

```
test band: L_K*C_Q*v_F^2 = 1.0000
test two subbands: L_K*C_Q*v1*v2 = 1.0002
test two subbands: L_K*C_Q*v1^2 = 1.3902
test mode: largest relative error = 3.1e-05
wire radius = 2.0 nm, oxide = 1.5 nm
density = 1.0 per nm, channels M = 8
masses: transverse 0.19, longitudinal 0.92 m_e
permittivities: oxide 3.9, silicon 11.7
temperature = 4 K
thermal energy kT = 0.345 meV
k_F = 0.3927 1/nm
Fermi energy = 30.92 meV
v_F = 2.3927e+05 m/s
C_Q = 2.5905 fF/um
L_K = 6.7425 nH/um
L_K*C_Q = 1.7467e-11 s2/m2
C_E = 0.3877 fF/um
series capacitance = 0.3372 fF/um
C_Q/C_E = 6.682
v/v_F = 2.772
charge-mode speed v = 6.6317e+05 m/s
v from response at small q = 6.6317e+05 m/s
wavelength = 100 nm, q = 0.0628 1/nm
frequency = 6.63 THz
quantum hbar*omega = 27.4 meV
v at this wavelength = 6.591e+05 m/s
v with exchange = 6.508e+05 m/s
V(2k_F)/V(0) = 0.340
v with charge inside wire = 7.714e+05 m/s
confinement energy = 172 meV
gap to next subband, same valleys = 117 meV
gap to other valleys = 118 meV
nonparabolicity alpha = 0.5 1/eV
nonparabolic mass factor = 1.186
v with nonparabolic mass = 6.028e+05 m/s
L_K*C_Q*v_F^2 at 4 K = 1.00010
L_K*C_Q*v_F^2 at 300 K, one subband = 0.855
mobility = 1000 cm2/Vs, tau = 108 fs
omega*tau = 4.50
mean free path v_F*tau = 25.8 nm
magnetic/kinetic inductance = 1.7e-05
oxide model: eps_high 2.1, phonon 57 meV
oxide permittivity at this frequency = 4.44
v with oxide dispersion = 6.270e+05 m/s
oxide field at wire = 3.69 MV/cm
oxide voltage drop = 0.413 V
oxide barrier = 3.1 eV, tunnel mass = 0.4 m_e
tunnelling probability per attempt = 1.2e-07
gate leak rate / omega = 2.3e-07
checks complete
```
